# Null Space, Neutrality and Conjugate Gradients for the Periodic Grid Poisson Equation: a numerical check

```python
"""
Result under test: the periodic finite-difference Poisson matrix A (minus the
Laplacian) has exactly the constant vectors as null space; A v = b = 4 pi rho
is solvable only for zero total charge; for such b, conjugate gradients (CG)
stay in the zero-mean subspace and converge at a rate set by
kappa = largest eigenvalue / smallest NONZERO eigenvalue.
Symbols: v potential, rho charge density, h grid spacing, r residual,
p search direction. Hartree atomic units (bohr, hartree, elementary charge).
"""
import itertools
import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)


def dense_matrix(shape, spacings):
    """Matrix assembled entry by entry from the stencil."""
    n = int(np.prod(shape))
    matrix = np.zeros((n, n))
    for point in itertools.product(*[range(m) for m in shape]):
        row = np.ravel_multi_index(point, shape)
        for axis, h in enumerate(spacings):
            matrix[row, row] += 2 / h**2
            for step in (1, -1):
                neighbour = list(point)
                neighbour[axis] = (neighbour[axis] + step) % shape[axis]
                matrix[row, np.ravel_multi_index(neighbour, shape)] -= 1 / h**2
    return matrix


def apply_A(v, spacings):
    """Matrix-free action of A."""
    out = np.zeros_like(v)
    for axis, h in enumerate(spacings):
        out += (2 * v - np.roll(v, 1, axis) - np.roll(v, -1, axis)) / h**2
    return out


def eigenvalue_formula(shape, spacings):
    one_d = [4 / h**2 * np.sin(np.pi * np.arange(m) / m)**2
             for m, h in zip(shape, spacings)]
    return (one_d[0][:, None, None] + one_d[1][None, :, None]
            + one_d[2][None, None, :])


def fourier_solution(b, spacings):
    """Zero-mean solution from the plane-wave eigenvalues."""
    lam = eigenvalue_formula(b.shape, spacings)
    lam[0, 0, 0] = 1.0
    coefficients = np.fft.fftn(b) / lam
    coefficients[0, 0, 0] = 0.0
    return np.fft.ifftn(coefficients).real


def cg_states(b, v, spacings):
    """Yield (v, r, p) before the first step and after every CG step."""
    r = b - apply_A(v, spacings)
    p = r.copy()
    rr = np.vdot(r, r)
    while True:
        yield v, r, p
        Ap = apply_A(p, spacings)
        alpha = rr / np.vdot(p, Ap)
        v = v + alpha * p
        r = r - alpha * Ap
        rr_new = np.vdot(r, r)
        p = r + (rr_new / rr) * p
        rr = rr_new


def energy_norm(e, spacings):
    return np.sqrt(np.vdot(e, apply_A(e, spacings)))


# ---- small anisotropic grid: null space, spectrum, solvability ----
shape, spacings = (4, 5, 6), (0.5, 0.6, 0.7)
A = dense_matrix(shape, spacings)
n = A.shape[0]
trial = rng.normal(size=shape)
assert np.allclose(A, A.T)
assert np.allclose(A @ trial.ravel(), apply_A(trial, spacings).ravel())
bond_sum = sum(np.sum((np.roll(trial, -1, a) - trial)**2) / h**2
               for a, h in enumerate(spacings))
quadratic = trial.ravel() @ A @ trial.ravel()
assert np.isclose(quadratic, bond_sum, rtol=1e-12)
eigenvalues, eigenvectors = np.linalg.eigh(A)
assert abs(eigenvalues[0]) < 1e-11 and eigenvalues[1] > 0.1
assert np.ptp(eigenvectors[:, 0]) < 1e-11
assert np.allclose(eigenvalues,
                   np.sort(eigenvalue_formula(shape, spacings).ravel()),
                   atol=1e-10)
print("small grid 4 x 5 x 6, spacings 0.5, 0.6, 0.7 bohr; points:", n)
print(f"lowest eigenvalue magnitude (bohr^-2): {abs(eigenvalues[0]):.1e}")
print(f"second eigenvalue (bohr^-2): {eigenvalues[1]:.6f}")
print(f"largest eigenvalue (bohr^-2): {eigenvalues[-1]:.6f}")
print(f"spread of null vector entries: {np.ptp(eigenvectors[:, 0]):.1e}")

neutral = rng.normal(size=n)
neutral -= neutral.mean()
charged = neutral + 0.3
ranks = [np.linalg.matrix_rank(M, tol=1e-9) for M in
         (A, np.column_stack([A, neutral]), np.column_stack([A, charged]))]
assert ranks == [n - 1, n - 1, n]
v_ls = np.linalg.lstsq(A, charged, rcond=1e-10)[0]
ls_residual = charged - A @ v_ls
assert np.allclose(ls_residual, charged.mean(), atol=1e-10)
print("rank of A, [A|neutral b], [A|charged b]:", *ranks)
print(f"charged b: mean {charged.mean():.4f}, least-squares residual norm "
      f"{np.linalg.norm(ls_residual):.6f} (bohr^-2 hartree)")

# ---- 4 x 4 x 4 grid: finite termination and breakdown ----
cube, unit = (4, 4, 4), (1.0, 1.0, 1.0)
levels = np.unique(np.round(np.linalg.eigvalsh(dense_matrix(cube, unit)), 8))
m = int(np.sum(levels > 1e-6))
b = rng.normal(size=cube)
b -= b.mean()
exact = np.linalg.lstsq(dense_matrix(cube, unit), b.ravel(),
                        rcond=1e-10)[0].reshape(cube)
start_error = energy_norm(exact, unit)
errors = [energy_norm(v - exact, unit) / start_error for v, r, p in
          itertools.islice(cg_states(b, np.zeros(cube), unit), m + 1)]
assert errors[m - 1] > 1e-6 and errors[m] < 1e-11
print("4 x 4 x 4 grid, spacing 1 bohr; distinct nonzero eigenvalues:", m)
print(f"relative energy-norm error after {m-1} and {m} CG steps: "
      f"{errors[m-1]:.2e}, {errors[m]:.1e}")
curvature = [np.vdot(p, apply_A(p, unit)) / np.vdot(p, p) for v, r, p in
             itertools.islice(cg_states(b + 0.3, np.zeros(cube), unit), m + 1)]
assert curvature[m - 1] > 1e-8 and curvature[m] < 1e-12
print(f"charged b: pAp/pp after {m-1} and {m} steps (bohr^-2): "
      f"{curvature[m-1]:.2e}, {curvature[m]:.1e}")

# ---- worked example: two opposite Gaussian charges in a cubic cell ----
L, sigma, separation, tolerance = 12.0, 1.0, 4.0, 1e-8
centre_plus, centre_minus = (4.0, 6.0, 6.0), (8.0, 6.0, 6.0)


def gaussian(N, centre):
    """Periodic unit Gaussian charge sampled on an N^3 grid."""
    x = np.arange(N) * L / N
    f = [sum(np.exp(-(x - c + s * L)**2 / (2 * sigma**2)) for s in range(-2, 3))
         / np.sqrt(2 * np.pi * sigma**2) for c in centre]
    return f[0][:, None, None] * f[1][None, :, None] * f[2][None, None, :]


def run_cg(b, h):
    """CG from zero; checks the Chebyshev bound at every step."""
    hs = (h, h, h)
    reference = fourier_solution(b, hs)
    assert np.linalg.norm(apply_A(reference, hs) - b) < 1e-10 * np.linalg.norm(b)
    lam = eigenvalue_formula(b.shape, hs).ravel()
    kappa = lam.max() / lam[1:].min()
    q = (np.sqrt(kappa) - 1) / (np.sqrt(kappa) + 1)
    e0 = energy_norm(reference, hs)
    for k, (v, r, p) in enumerate(cg_states(b, np.zeros_like(b), hs)):
        error = energy_norm(v - reference, hs) / e0
        assert error <= 2 * q**k * (1 + 1e-9)
        if error < tolerance:
            limit = int(np.ceil(np.log(2 / tolerance) / -np.log(q)))
            return k, limit, kappa, v


g = 2 * np.pi / L * np.arange(-20, 21)
gx, gy, gz = np.meshgrid(g, g, g, indexing="ij")
g2 = gx**2 + gy**2 + gz**2
g2[20, 20, 20] = np.inf
weight = np.zeros_like(g2)
finite = np.isfinite(g2)
weight[finite] = np.exp(-g2[finite] * sigma**2 / 2) / g2[finite]
continuum = 8 * np.pi / L**3 * np.sum(weight * (1 - np.cos(gx * separation)))
print(f"cell side {L} bohr, Gaussian width {sigma} bohr, "
      f"separation {separation} bohr")
print(f"relative energy-norm tolerance: {tolerance:.0e}")
print(f"continuum potential difference: {continuum:.6f} hartree per unit charge"
      f" = {continuum * HARTREE_EV:.4f} V")
deviations = []
for N in (12, 24, 48):
    h = L / N
    rho = gaussian(N, centre_plus) - gaussian(N, centre_minus)
    steps, limit, kappa, v = run_cg(4 * np.pi * rho, h)
    noise = rng.normal(size=(N, N, N))
    noise_steps = run_cg(noise - noise.mean(), h)[0]
    if N % 2 == 0:
        assert np.isclose(kappa, 3 / np.sin(np.pi / N)**2)
    i, j, c = round(4 / h), round(8 / h), round(6 / h)
    difference = v[i, c, c] - v[j, c, c]
    deviations.append(difference - continuum)
    print(f"N={N}, h={h} bohr: kappa {kappa:.2f}; CG steps: pair {steps}, "
          f"random {noise_steps}, bound {limit}")
    print(f"   potential difference {difference:.6f}, grid error "
          f"{deviations[-1]:.6f} hartree per unit charge")
ratio = deviations[1] / deviations[2]
assert abs(ratio - 4) < 0.4
print(f"grid-error ratio, h=0.5 to h=0.25 bohr: {ratio:.3f}")

# ---- N = 24: arbitrary start, conserved mean, energy, charged source ----
N, h = 24, 0.5
hs = (h, h, h)
plus = gaussian(N, centre_plus)
rho = plus - gaussian(N, centre_minus)
b = 4 * np.pi * rho
reference = fourier_solution(b, hs)
start = 0.7 + rng.normal(size=b.shape)
worst_mean = 0.0
for k, (v, r, p) in enumerate(cg_states(b, start, hs)):
    if k == 0:
        r0_norm = np.linalg.norm(r)
        r0_rms = r0_norm / np.sqrt(r.size)
    worst_mean = max(worst_mean, abs(r.mean()) / r0_rms, abs(p.mean()) / r0_rms)
    if np.linalg.norm(r) < 1e-12 * r0_norm:
        break
    assert k < 1000
deviation = np.max(np.abs(v - reference - start.mean()))
assert worst_mean < 1e-12 and deviation < 1e-7
assert abs(v.mean() - start.mean()) < 1e-10
print(f"N=24, random start: mean of v before {start.mean():.6f}, "
      f"after {v.mean():.6f} hartree; steps {k}")
print(f"largest mean of r or p relative to initial rms r: {worst_mean:.1e}")
print(f"largest deviation from shifted Fourier solution: {deviation:.1e} hartree")


def energy(density, potential):
    return 0.5 * h**3 * np.sum(density * potential)


Q = h**3 * plus.sum()
shift_neutral = energy(rho, reference + 1) - energy(rho, reference)
shift_charged = energy(plus, reference + 1) - energy(plus, reference)
assert abs(shift_neutral) < 1e-11 and np.isclose(shift_charged, Q / 2)
print(f"pair energy on this grid, not converged in h: {energy(rho, reference):.6f} hartree = "
      f"{energy(rho, reference) * HARTREE_EV:.4f} eV")
print(f"energy change for a 1 hartree shift of v: neutral "
      f"{abs(shift_neutral):.1e}, charged {shift_charged:.6f} hartree")

b_charged = 4 * np.pi * plus
floor = np.sqrt(b_charged.size) * b_charged.mean()
means, residuals = [], []
for v, r, p in itertools.islice(cg_states(b_charged, np.zeros_like(b), hs), 21):
    means.append(v.mean())
    residuals.append(np.linalg.norm(b_charged - apply_A(v, hs)))
assert np.all(np.diff(means) > 0)
assert min(residuals) >= floor * (1 - 1e-6)
print(f"single charge: Q {Q:.6f} e, mean of b {b_charged.mean():.6f} "
      f"hartree bohr^-2")
print(f"residual floor {floor:.6f}, smallest residual norm in 20 steps "
      f"{min(residuals):.6f} hartree bohr^-2")
print(f"mean potential after 5, 10, 20 steps: {means[5]:.4g}, "
      f"{means[10]:.4g}, {means[20]:.4g} hartree")
fixed_steps = run_cg(b_charged - b_charged.mean(), h)[0]
print("single charge with uniform background: CG steps", fixed_steps)
print("every check passed")
```

Printed output:

```
small grid 4 x 5 x 6, spacings 0.5, 0.6, 0.7 bohr; points: 120
lowest eigenvalue magnitude (bohr^-2): 3.8e-15
second eigenvalue (bohr^-2): 2.040816
largest eigenvalue (bohr^-2): 34.213360
spread of null vector entries: 1.3e-15
rank of A, [A|neutral b], [A|charged b]: 119 119 120
charged b: mean 0.3000, least-squares residual norm 3.286335 (bohr^-2 hartree)
4 x 4 x 4 grid, spacing 1 bohr; distinct nonzero eigenvalues: 6
relative energy-norm error after 5 and 6 CG steps: 2.81e-03, 3.1e-15
charged b: pAp/pp after 5 and 6 steps (bohr^-2): 2.69e-03, 3.0e-32
cell side 12.0 bohr, Gaussian width 1.0 bohr, separation 4.0 bohr
relative energy-norm tolerance: 1e-08
continuum potential difference: 1.050402 hartree per unit charge = 28.5829 V
N=12, h=1.0 bohr: kappa 44.78; CG steps: pair 32, random 35, bound 64
   potential difference 1.133562, grid error 0.083159 hartree per unit charge
N=24, h=0.5 bohr: kappa 176.09; CG steps: pair 58, random 72, bound 127
   potential difference 1.069687, grid error 0.019284 hartree per unit charge
N=48, h=0.25 bohr: kappa 701.33; CG steps: pair 111, random 143, bound 253
   potential difference 1.055141, grid error 0.004738 hartree per unit charge
grid-error ratio, h=0.5 to h=0.25 bohr: 4.070
N=24, random start: mean of v before 0.699901, after 0.699901 hartree; steps 88
largest mean of r or p relative to initial rms r: 4.0e-18
largest deviation from shifted Fourier solution: 1.2e-11 hartree
pair energy on this grid, not converged in h: 0.295916 hartree = 8.0523 eV
energy change for a 1 hartree shift of v: neutral 0.0e+00, charged 0.500000 hartree
single charge: Q 1.000000 e, mean of b 0.007272 hartree bohr^-2
residual floor 0.855033, smallest residual norm in 20 steps 2.671546 hartree bohr^-2
mean potential after 5, 10, 20 steps: 0.0272, 0.06943, 0.7043 hartree
single charge with uniform background: CG steps 59
every check passed
```
